One transmission peak does not mean one resonance

Suppose the computed transmission of a layered semiconductor structure has one smooth peak, of height 0.9287 and full width 4.87 meV at half maximum. If one peak means one resonance, the curve is read with the formula for a single level coupled to two leads,

T₁(x) = Γ_L Γ_R / [x² + (Γ_L + Γ_R)²/4],

where x is the energy measured from the level. The width gives Γ_L + Γ_R = 4.87 meV. The height is 4Γ_LΓ_R/(Γ_L + Γ_R)², so

|Γ_L − Γ_R|/(Γ_L + Γ_R) = √(1 − 0.9287) = 0.267,

and the two contacts seem to differ in strength by a factor 1.267/0.733 ≈ 1.7. Yet the structure, treated below, is mirror symmetric. It has two resonances 3.3 meV apart, and the inferred asymmetry does not exist.

**The belief and its appeal**

A resonance is a pole of the scattering matrix S at a complex energy E_r − iγ/2. Its real part is the resonance energy, and γ is its full width. The amplitude of such a state decays as exp(−γθ/2ħ) with time θ, so its probability has the lifetime ħ/γ. If there is no non-resonant path through the structure, an isolated narrow pole gives a Lorentzian transmission peak centred at E_r, and several narrow, well-separated poles give as many peaks. It is then natural to count poles by counting peaks, and to say that two resonances have become one when their peaks have merged.

The step that fails is the last one. Transmission is the squared magnitude of a sum of pole terms, and these terms interfere. Two coupled sites suffice to show the consequence.

**The scattering matrix of two sites**

Let two sites have the same energy, chosen as zero, and a hopping matrix element −t with t > 0. Each site is attached to its own lead. The electrons are non-interacting and coherent. Each lead is a semi-infinite chain with hopping −J, joined to its site by hopping −v, with the site energy at the band centre and J much larger than every other energy.

In one lead, number the chain sites outward from n = 0 and write

φ_n = a e^(−ikn) + b e^(ikn), x = −2J cos k.

The outward velocity of e^(ikn) is proportional to sin k > 0, so a is the incoming and b the outgoing amplitude. With ψ the amplitude on the attached site, the equation at the end of the chain is

xφ₀ = −vψ − Jφ₁.

Insert x = −J(e^(ik) + e^(−ik)), φ₀ = a + b and φ₁ = a e^(−ik) + b e^(ik). The terms −Ja e^(−ik) and −Jb e^(ik) appear on both sides and cancel, which leaves

J(a e^(ik) + b e^(−ik)) = vψ.

Near the band centre k = π/2, so e^(ik) = i and e^(−ik) = −i. Hence

b = a + i(v/J)ψ.

The lead enters the site equation through −vφ₀ = −v(a + b) = −2va − i(v²/J)ψ. Define Γ = 2v²/J and g = Γ/2. The second term is then −igψ: the lead adds an imaginary energy, which describes escape. Neglecting its energy dependence is the wide-band assumption, whose corrections are of relative order x/J.

For the two sites together, with vectors ψ, a and b,

(x − H)ψ = −2va, H = [[−ig, −t], [−t, −ig]].

Let G = (x − H)⁻¹. Then ψ = −2vGa, and

b = a − 2i(v²/J)Ga = (1 − iΓG)a.

The scattering matrix is therefore S = 1 − iΓG.

Mirror symmetry diagonalizes it. The even vector (1, 1) has H-eigenvalue −t − ig, and the odd vector (1, −1) has +t − ig. In these two channels

S_e = 1 − 2ig/(x + t + ig) = (x + t − ig)/(x + t + ig),

S_o = 1 − 2ig/(x − t + ig) = (x − t − ig)/(x − t + ig).

Each has one pole:

x_e = −t − ig, x_o = +t − ig.

Their real parts differ by 2t for every Γ. Increasing Γ moves both poles down in the complex plane side by side, without bringing them together. The eigenvectors (1, 1) and (1, −1) do not depend on Γ either.

**Where the peaks go**

A wave entering from the left is half the sum of an even input (1, 1) and an odd input (1, −1). The reflection and transmission amplitudes are thus

r = (S_e + S_o)/2, τ = (S_e − S_o)/2.

The constant 1 cancels in τ:

τ = −ig[1/(x + t + ig) − 1/(x − t + ig)].

The two poles contribute with opposite residues. Over a common denominator, the bracket has numerator (x − t + ig) − (x + t + ig) = −2t, so

τ = 2igt/D, D = (x + ig)² − t².

Since D = (x² − g² − t²) + 2igx,

|D|² = (x² − g² − t²)² + 4g²x² = x⁴ + 2x²(g² − t²) + (g² + t²)².

With 4g² = Γ², the transmission is

T = Γ²t² / [x⁴ + 2x²(g² − t²) + (g² + t²)²].

The numerator is constant, so a maximum of T is a minimum of the denominator. As a function of u = x² ≥ 0 the denominator is an upward parabola with its vertex at u = t² − g². There are two cases.

If g < t, the vertex is at positive u, and there are two peaks at

x = ±√(t² − g²).

The denominator there is (g² + t²)² − (t² − g²)² = 4g²t² = Γ²t², so both peaks have T = 1.

If g ≥ t, the denominator increases with u over the whole allowed range, and there is one peak, at x = 0, with height

T(0) = 4g²t²/(g² + t²)².

The peaks merge at g = t, that is, at Γ = 2t. For Γ = t they lie at ±0.866t while the poles have real parts ±t, so the peaks already misplace the resonances before merging. At Γ = 3t there is one peak of height 0.852, and the poles are still at ±t − 1.5it.

Two limits show what the formula contains. For Γ ≪ t and x near t, D ≈ 2t(x − t + ig), so

T ≈ g²/[(x − t)² + g²].

This is an isolated Lorentzian, and here counting peaks works. For Γ ≫ t, the t² in D may be dropped:

T ≈ 4g²t²/(x² + g²)².

Each site by itself has the density of states ρ(x) = (1/π)g/(x² + g²), so this equals 4π²t²ρ(x)². It is weak tunnelling between two broad levels, one on each side. Two levels are still present, although the curve has one maximum.

**A right angle between the poles**

Write S_e = exp(2iδ_e) and S_o = exp(2iδ_o). Then

τ = (e^(2iδ_e) − e^(2iδ_o))/2 = i e^(i(δ_e + δ_o)) sin(δ_e − δ_o),

T = sin²(δ_e − δ_o).

A peak of unit height marks an energy at which the two phases differ by π/2. It need not mark a pole.

The phase difference has a geometric meaning. For real x, S_e is z*/z with z = x + t + ig, so δ_e = −arg(x + t + ig). In the same way δ_o = −arg(x − t + ig), and

δ_e − δ_o = arg(x − t + ig) − arg(x + t + ig).

The numbers x − t + ig and x + t + ig are the arrows drawn from the odd and the even pole to the point x on the real axis. Their angle is the angle under which the pair of poles is seen from x. It is a right angle when the scalar product of the arrows vanishes:

(x − t)(x + t) + g² = 0, or x² + g² = t².

This is a circle of radius t, centred midway between the poles at depth g below the real axis. If g < t the circle cuts the axis twice, if g = t it touches it, and if g > t it misses it. From x = 0 the angle is 2 arctan(t/g), which is 0.705π for Γ = t, 0.500π for Γ = 2t and 0.374π for Γ = 3t. At Γ = 3t the poles lie too far from the axis to be seen under a right angle from any point on it, although their mutual distance has stayed the same.

**What does coalesce at Γ = 2t**

Something does become degenerate at the merging point: a pair of zeros of r. From the two channels,

r = [(x + t − ig)(x − t + ig) + (x − t − ig)(x + t + ig)]/(2D).

The first product is x² − (t − ig)² and the second is x² − (t + ig)². The sum of the two squares is 2(t² − g²), so

r = (x² − t² + g²)/D.

The zeros x = ±√(t² − g²) are real for g < t, and there they are the unit peaks. They meet at x = 0 when g = t and then leave along the imaginary axis.

They are the eigenvalues of a different matrix,

H_r = [[ig, −t], [−t, −ig]],

since det(x − H_r) = (x − ig)(x + ig) − t² = x² + g² − t². Its left site has gain and its right site has loss, as suits a state fed from the left without reflection and drained to the right. At g = t, H_r is not zero but its square is, so its two eigenvectors have become one. This is a true degeneracy of reflectionless states. The poles belong to H, where both sites have loss, and H has no such degeneracy for equal broadenings.

**Signs of the second pole**

At Γ = 2t the transmission becomes

T = 4t⁴/(x⁴ + 4t⁴) = 1/(1 + x⁴/4t⁴).

The top is flatter than a Lorentzian, and the tails fall as x⁻⁴ instead of x⁻². The faster fall comes from the opposite residues: far away the two 1/x terms cancel. Half height is reached at x⁴ = 4t⁴, so the full width is 2√2 t ≈ 2.83t. Each pole has width Γ = 2t. A one-level reading of the half-width would therefore overestimate the pole width by a factor √2 at this point.

The phase of the whole S-matrix carries the pole count. Since det S = S_e S_o and d arg(y + ig)/dy = −g/(y² + g²),

(1/2π) d(arg det S)/dx = (1/π){g/[(x + t)² + g²] + g/[(x − t)² + g²]}.

The right-hand side is the density of states on the two sites. Each Lorentzian has unit area, so arg det S rises by 4π over the full energy range: 2π for each pole. At Γ = 3t, with one transmission peak, the numerically computed rise divided by 2π is 2.000.

The number of maxima of this density is again not the number of poles. Put u = x² and s = t² + g². The sum in braces is 2g(u + s)/|D|², and setting its derivative with respect to u to zero gives

|D|² − (u + s)[2u + 2(g² − t²)] = 0.

With |D|² = u² + 2u(g² − t²) + s², this reduces to

u² + 2su − s(3t² − g²) = 0.

A positive root exists when g² < 3t². The two maxima of the density of states therefore merge at Γ = 2√3 t ≈ 3.46t, later than those of T. Between 2t and 3.46t one quantity has one peak and the other has two, for the same pair of poles.

**Unequal contacts and unequal sites**

With different broadenings, let a = Γ_L/2 and b = Γ_R/2 from here on. The poles solve (x + ia)(x + ib) = t². Completing the square gives

x = −i(a + b)/2 ± √[t² − (a − b)²/4].

These poles can merge, at |a − b| = 2t, or |Γ_L − Γ_R| = 4t. The transmission is T = Γ_LΓ_R t²/|D'|² with D' = (x² − ab − t²) + ix(a + b), so

|D'|² = x⁴ + x²[(a + b)² − 2(ab + t²)] + (ab + t²)² = x⁴ + x²(a² + b² − 2t²) + (ab + t²)².

The peaks merge when the coefficient of x² vanishes, at a² + b² = 2t², or

Γ_L² + Γ_R² = 8t².

For Γ_R = Γ_L/2 this gives Γ_L = 2.53t, where the poles are still 1.90t apart. When the poles do merge, a² + b² ≥ (a − b)² = 4t², which exceeds 2t². The curve has then had a single peak for some time, and its number of peaks does not change as the poles meet.

Now keep the broadenings equal and give the sites energies ±Δ/2. The product of the diagonal elements of x − H is (x + ig)² − Δ²/4, so

D = (x + ig)² − W², W² = t² + Δ²/4.

The denominator of T has the earlier form with W in place of t, but the numerator remains Γ²t². For g < W there are two peaks, at x = ±√(W² − g²), of height t²/W². For Δ = 1.5t and Γ = t this is 1/1.5625 = 0.64. Detuning lowers the maximum transmission and can also split a merged peak again.

**A triple-barrier structure**

The curve of the opening belongs to a GaAs/AlGaAs triple barrier with two 6 nm wells, 2 nm outer barriers and a 4.5 nm middle barrier. The barrier height is 0.25 eV and the effective masses are 0.067 and 0.092 electron masses in well and barrier, all rough typical values. In each layer the effective-mass equation is solved by plane or evanescent waves, with ψ and ψ'/m continuous at the interfaces. A pole is a complex energy at which a solution has purely outgoing waves on both sides.

Counting along a closed contour with real parts from 30 to 100 meV and imaginary parts from −20 to 10 meV finds one even and one odd pole. They lie at 58.435 and 61.783 meV, with full widths 4.168 and 4.697 meV. The two-site parameters follow:

t = (61.783 − 58.435)/2 = 1.674 meV,

Γ = (4.168 + 4.697)/2 = 4.43 meV,

Γ/2t = 1.32.

One peak is expected, and one is found, at 60.15 meV, between the two resonances. With g/t = 1.324 the height formula gives 4/(1.324 + 1/1.324)² = 0.925, against 0.929 from the full layer calculation. Within 10 meV of the midpoint of the resonances, the largest difference in T between the two-site curve and the full one is about 0.05. The two-site curve uses the mean of the two unequal pole widths.

The scattering phases show both resonances. The time delay, ħ times the energy derivative of arg S_e or arg S_o, peaks at 58.44 meV in the even channel and at 61.78 meV in the odd one. The sum of the two delays has two maxima, in line with Γ/2t lying between 1 and √3.

The merging condition can be tested on the layers themselves. With wells and outer barriers fixed, a thinner middle barrier raises t, and the transmission peak splits below a thickness of 4.10 nm. At that thickness the poles give 2t = 4.40 meV and Γ = 4.44 meV, so Γ/2t = 1.009. For these layers the two-site condition holds to about one per cent, although the escape depends on energy. Broader levels make the agreement worse: with 1 nm outer barriers the ratio at merging is 1.09.

**What a real device would change**

T(E) is not the conductance of such a device. The momentum parallel to the layers is conserved, and with one mass m for the parallel motion E is the energy of motion across them. Summing over parallel momenta gives, at zero temperature and small bias, a conductance per area

G/A = (2e²/h)(m/2πħ²) ∫₀^(E_F) T(E) dE.

The transmission peak appears in the derivative with respect to the Fermi energy E_F. With the different well and barrier masses the parallel motion slightly changes the barriers, and the maximum of this derivative, in units of the prefactor, is about 0.96 instead of 0.93. Placing E_F at the resonances takes a contact density of about 1.2 × 10¹⁸ cm⁻³, which is heavy doping. At finite temperature the derivative contains T averaged over the thermal window: its maximum is 0.90 at 4.2 K and 0.19 at 77 K. At room temperature kT is 26 meV, far above the 3.3 meV separation.

The assumption most easily broken is that the wells are identical. One monolayer more in one well detunes the levels by about 3.39 meV, taken as the shift of the mean pole energy when both wells are widened. For growth along [001] a monolayer is one plane of Ga and one of As atoms, about 0.28 nm thick. Then W² = 1.674² + 3.39²/4 = 5.68 meV², which exceeds g² = 4.91 meV², and the two-site formula predicts two peaks of height t²/W² = 0.49. The full calculation gives two peaks with a maximum of 0.47, and its poles are 4.64 meV apart, against 2W = 4.77 meV. One monolayer thus halves the maximum transmission and changes the peak count of T(E) from one to two. The dip between the two peaks is less than 2 per cent deep, however, and thermal averaging at 4.2 K already removes it. In the two-site model the number of poles is two in both cases. If the applied voltage drops uniformly across the structure, a bias of 6.5 mV detunes the wells by 2t. If it also drops across a screening length of about 5 nm in each contact (see below), about 10 mV is needed.

Other effects move the result less or differently. With the barrier mass held fixed, a well and contact mass increased by the ratio of the level energy to a rough 1.5 eV gap shifts the levels by −0.8 meV and leaves Γ/2t at 1.31. If the barrier mass is also reduced, by the ratio of the energy below the barrier top to a rough 1.9 eV gap, the total shift becomes about +0.7 meV and Γ/2t is 1.28. Even the sign of the shift therefore depends on how the barrier is described, while the single peak remains. A rough low-temperature mobility of 10⁵ cm²/(V s) corresponds to ħ/τ_s = 0.17 meV, with τ_s the momentum-relaxation time. This is small beside Γ, but interface roughness can make the mobility of such narrow wells much lower. At 10⁴ cm²/(V s) the value is 1.7 meV, which is no longer negligible. In addition, the single-particle lifetime, which sets the level broadening, can be shorter than τ_s when scattering is mostly through small angles. The higher mobility also does not fit this geometry, because without an undoped spacer the contact donors, 1.2 × 10¹⁸ cm⁻³, begin 5 nm from the middle of each well. A rough estimate with screened, randomly placed donors gives a random potential of 3 to 7 meV (root mean square) in a well, depending on how well the electrons in the well screen it. It gives a random detuning of the two wells of similar size and a mobility of order 10⁴ cm²/(V s) or lower. These energies are comparable to Γ and 2t, so the ideal line shape would not survive in such a device. Charge is also serious. Filling one level width puts about 1.2 × 10¹¹ electrons per cm² in a well, a sheet density n. Treat it as a charged sheet in the middle of the well, at a distance d = 3 + 2 = 5 nm from the nearer contact, which carries the opposite charge. With both wells charged alike, the field of each sheet ends on its own contact, and the energy shift is e²nd/ε, about 9 meV for a relative permittivity of about 13. This places the opposite charge right at the contact surface. At the contact density given above, the Thomas-Fermi screening length is about 5 nm, as long as d itself, so the spread of that charge into the contact would roughly double the shift. With E_F exactly midway between the resonances the well charge is smaller, about 0.7 × 10¹¹ cm⁻², and the shift is about 5 meV, or 10 meV with this screening. At zero bias symmetry makes this shift common to both wells, so it moves the peak without detuning them, but the absolute peak energy above is not a prediction for a charged device. The numerical output that follows lists most of these values. The screening estimate, the varied barrier mass, the lower mobility, the donor estimate, the well charge at the midpoint, the two-mass derivative, the poles of and dip between the detuned peaks, the tails below and the case of 1 nm outer barriers are separate calculations.

A single peak is thus compatible with one pole or with two. Its height and half-width alone could not expose the wrong reading in the opening, because a one-level formula with two free broadenings can match both. The shape of the tails, the phases of the two channels, or a deliberate change of t or Δ supplies the missing information. The x⁻⁴ law itself belongs to the two-site model with equal widths. In the layers the two widths differ and the escape depends on energy, so the tails are asymmetric. At 10 meV below and above the midpoint T is 0.003 and 0.011, against 0.005 from the two-site curve and 0.052 from the one-level curve. On the high-energy side the local exponent is about 3 at 10 meV and below 2 at 30 meV.

Calculated quantities

```
A. Two-site model, energies in units of t
Gamma | poles (Re) | Im | T peaks | DOS peaks | T max | phase(0)/pi
1.0 | -1.000, 1.000 | -0.50 | 2 | 2 | 1.0000 | 0.7048
2.0 | -1.000, 1.000 | -1.00 | 1 | 2 | 1.0000 | 0.5000
3.0 | -1.000, 1.000 | -1.50 | 1 | 2 | 0.8521 | 0.3743
4.0 | -1.000, 1.000 | -2.00 | 1 | 1 | 0.6400 | 0.2952
Peak position at Gamma=1: 0.8660 t
T peaks merge at Gamma = 2.0000 t
DOS peaks merge at Gamma = 3.4641 t
Winding of det S / 2pi (Gamma=3): 2.000
Tail exponent at merging: 4.000
Full width at half maximum at merging: 2.824 t
GR=GL/2: T peaks merge at GL = 2.5298 t
T peaks at pole merging (GL=4.5, GR=0.5): 1
Detuning 1.5 t, Gamma=1 t: T max = 0.6400
B. GaAs/AlGaAs triple barrier (rough band parameters)
Barrier height 0.25 eV; masses 0.067, 0.092 m_e
Wells 6.0 nm, outer 2.0 nm, middle 4.5 nm
Even pole: 58.435 meV, width 4.168 meV
Odd pole: 61.783 meV, width 4.697 meV
t = 1.674 meV, mean Gamma = 4.432 meV
Gamma/2t = 1.324
T peaks: 1, at 60.15 meV
T max = 0.9287, FWHM = 4.87 meV
Largest T error of two-site formula: 0.0503
Delay maxima, even/odd: 58.44, 61.78 meV
Maxima of the summed delay: 2
Middle barrier at merging: 4.0963 nm
Shift on halving energy mesh: 7.5e-06 nm
At merging: 2t = 4.400 meV, Gamma = 4.438 meV
Gamma/2t at merging: 1.0087
C. Effects left out of the ideal model
4.2 K: kT = 0.362 meV, averaged T max = 0.897
77.0 K: kT = 6.635 meV, averaged T max = 0.187
300 K: kT = 25.85 meV
One well wider by 0.283 nm: detuning 3.39 meV
  T max 0.474 (two-site 0.494), peaks 2
Bias that detunes the wells by 2t: 6.54 mV
Nonparabolic mass: level shift -0.82 meV, Gamma/2t = 1.313
Well charge 1.24e+11 cm^-2: common shift about 8.7 meV
Mobility 1e+05 cm2/Vs: hbar/tau = 0.173 meV
Contact density with Fermi level at centre: 1.16e+18 cm^-3
```
